# Transport Cross Section of a Cylindrical Line Defect from Phase Shifts: test program

```python
"""
Result under test, for a cylindrically symmetric line defect:
  sigma_tr = integral (1-cos(theta)) |f(theta)|^2 dtheta
           = (2/k) * sum over all integers m of sin^2(delta_m-delta_(m+1))
k: wave number perpendicular to the line; delta_m: phase shift of angular
momentum m; f: plane scattering amplitude, psi -> exp(ikx)+f exp(ikr)/sqrt(r).
sigma_tr is an area per unit length of line, therefore a length.
Internal units are atomic units (hbar = electron mass = charge = 1).
The example is a repulsive cylinder in a copper-like free-electron metal.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.special import (jv, yv, jvp, yvp, iv, ivp, j1, hankel1, gamma)

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_M = const.physical_constants["Bohr radius"][0]
BOHR_NM = BOHR_M * 1e9
RHO_AU = const.hbar * BOHR_M / const.e**2      # ohm metre
M_MAX = 12


def match_phase(m, k, radius, value, slope):
    """Phase shift from the radial function and its slope at radius."""
    x = k * radius
    top = k * jvp(m, x) * value - slope * jv(m, x)
    bottom = k * yvp(m, x) * value - slope * yv(m, x)
    return np.arctan2(top, bottom)


def step_phases(k, height, radius):
    """Phases m = 0..M_MAX of a uniform repulsive cylinder."""
    m = np.arange(M_MAX + 1)
    inside = k * k - 2 * height
    q = np.sqrt(abs(inside))
    if inside > 0:
        value, slope = jv(m, q * radius), q * jvp(m, q * radius)
    else:
        value, slope = iv(m, q * radius), q * ivp(m, q * radius)
    return match_phase(m, k, radius, value, slope)


def integrated_phase(m, k, potential, radius):
    """Phase from numerical integration of the radial wave equation."""
    start = 0.01 * radius
    first = m / start + (2 * potential(start) - k * k) * start / (2 * (m + 1))

    def rhs(r, y):
        return [y[1], -y[1] / r + (m * m / r**2 + 2 * potential(r) - k * k) * y[0]]

    sol = solve_ivp(rhs, (start, radius), [1.0, first], method="DOP853",
                    rtol=1e-10, atol=1e-12)
    assert sol.success
    return match_phase(m, k, radius, sol.y[0, -1], sol.y[1, -1])


def both_signs(phases):
    """Extend phases to negative m for a potential V(r)."""
    return np.concatenate((phases[:0:-1], phases))


def difference_sum(all_phases):
    padded = np.concatenate(([0.0], all_phases, [0.0]))
    return np.sum(np.sin(np.diff(padded))**2)


def amplitude(theta, k, all_phases, m_values):
    coefficients = np.exp(1j * all_phases) * np.sin(all_phases)
    waves = np.exp(1j * np.outer(theta, m_values))
    return np.sqrt(2 / (np.pi * k)) * np.exp(1j * np.pi / 4) * (waves @ coefficients)


# Plane integral equation for a Gaussian cylinder: no partial waves are used.
k_test, width, height_test = 0.7, 2.5, 0.4
spacing = 0.16 * width
ix, iy = np.meshgrid(np.arange(-25, 26), np.arange(-25, 26), indexing="ij")
keep = ix**2 + iy**2 <= 25**2
ix, iy = ix[keep], iy[keep]
x, y = ix * spacing, iy * spacing
pot = height_test * np.exp(-(x**2 + y**2) / width**2)
dist2 = (ix[:, None] - ix)**2 + (iy[:, None] - iy)**2
table = np.zeros(dist2.max() + 1, dtype=complex)
table[1:] = -0.25j * hankel1(0, k_test * spacing * np.sqrt(np.arange(1, len(table))))
# Diagonal value for a logarithmic singularity on a square lattice.
lattice_log = np.log(gamma(0.25)**2 / (2 * np.sqrt(np.pi)))
table[0] = -0.25j + (np.log(k_test * spacing / 2) + np.euler_gamma
                    - lattice_log) / (2 * np.pi)
system = -table[dist2] * (spacing**2 * 2 * pot)[None, :]
system[np.diag_indices(len(x))] += 1
psi = np.linalg.solve(system, np.exp(1j * k_test * x))
angles = 2 * np.pi * np.arange(64) / 64
outgoing = np.exp(-1j * k_test * (np.outer(np.cos(angles), x)
                                 + np.outer(np.sin(angles), y)))
f_direct = (-0.25j * np.sqrt(2 / (np.pi * k_test)) * np.exp(-0.25j * np.pi)
            * spacing**2 * (outgoing @ (2 * pot * psi)))
tr_direct = np.sum((1 - np.cos(angles)) * abs(f_direct)**2) * 2 * np.pi / 64
force = spacing**2 * np.sum(abs(psi)**2 * (-2 * x / width**2) * pot)
tr_force = force / k_test**2


def gaussian(r):
    return height_test * np.exp(-(r / width)**2)


gauss_phases = both_signs(np.array([
    integrated_phase(m, k_test, gaussian, 4.5 * width) for m in range(15)]))
tr_phases = 2 / k_test * difference_sum(gauss_phases)
f_waves = amplitude(angles, k_test, gauss_phases, np.arange(-14, 15))
# Finite grid spacing and the cut Gaussian tail limit these comparisons.
assert np.max(abs(f_direct - f_waves)) < 3e-3 * np.max(abs(f_waves))
assert abs(tr_direct / tr_phases - 1) < 3e-3
assert abs(tr_force / tr_phases - 1) < 3e-3

# The angular algebra also holds when delta_m differs from delta_(-m).
uneven = np.random.default_rng(4).uniform(-1.5, 1.5, 9)
f_uneven = amplitude(angles, k_test, uneven, np.arange(-4, 5))
tr_uneven = np.sum((1 - np.cos(angles)) * abs(f_uneven)**2) * 2 * np.pi / 64
assert abs(tr_uneven / (2 / k_test * difference_sum(uneven)) - 1) < 1e-11

# Large hard cylinder against classical reflection and forward diffraction.
hard_x = 400.0
orders = np.arange(461)
hard = both_signs(np.arctan(jv(orders, hard_x) / yv(orders, hard_x)))
hard_tr = 2 / hard_x * difference_sum(hard)       # in units of radius
hard_tot = 4 / hard_x * np.sum(np.sin(hard)**2)
# The edge correction to sigma_tot scales as hard_x**(-2/3), about one percent
# here; it lies near the forward direction and hardly changes sigma_tr.
assert abs(hard_tr / (8 / 3) - 1) < 0.03
assert abs(hard_tot / 4 - 1) < 0.03

# Inputs of the example; material values are rough typical ones.
fermi_ev, height_ev, radius_nm = 7.0, 3.0, 0.15
density_cm2, temperature = 1e11, 300.0
phonon_uohmcm, burgers_nm, poisson = 1.7, 0.256, 0.34
fermi, height = fermi_ev / HARTREE_EV, height_ev / HARTREE_EV
radius, burgers = radius_nm / BOHR_NM, burgers_nm / BOHR_NM
k_f = np.sqrt(2 * fermi)
line_density = density_cm2 * 1e4 * BOHR_M**2
electron_density = k_f**3 / (3 * np.pi**2)


def core_sum(k):
    return difference_sum(both_signs(step_phases(k, height, radius)))


phases = step_phases(k_f, height, radius)
for m in range(6):
    numeric = integrated_phase(m, k_f, lambda r: height, radius)
    assert abs(numeric - phases[m]) < 1e-6
s_normal = core_sum(k_f)
sigma_tr = 2 / k_f * s_normal
sigma_tot = 4 / k_f * np.sum(np.sin(both_signs(phases))**2)

# Fermi-sphere average of the lifetime for current across parallel lines.
nodes, weights = np.polynomial.legendre.leggauss(60)
polar = (nodes + 1) * np.pi / 4
polar_w = weights * np.pi / 4
sphere_w = 1.5 * polar_w * np.sin(polar)**3
k_perp = k_f * np.sin(polar)
rates = 2 * line_density * np.array([core_sum(k) for k in k_perp])
mean_life = np.sum(sphere_w / rates)
rho_core = 1 / (electron_density * mean_life)

# Independent conductivity: solve the discretized Boltzmann equation.
nodes_u, weights_u = np.polynomial.legendre.leggauss(24)
phi = 2 * np.pi * np.arange(48) / 48
step = 2 * np.pi / 48
index = (np.arange(48)[:, None] - np.arange(48)) % 48
conductivity = 0.0
for u, wu in zip((nodes_u + 1) / 2, weights_u / 2):
    k = k_f * np.sqrt(1 - u * u)
    ph = both_signs(step_phases(k, height, radius))
    prob = abs(amplitude(phi, k, ph, np.arange(-M_MAX, M_MAX + 1)))**2 * step
    collision = line_density * k * (np.sum(prob) * np.eye(48) - prob[index])
    velocity = k * np.cos(phi)
    response = np.linalg.pinv(collision, rcond=1e-9) @ velocity
    conductivity += 2 * wu * k_f / (4 * np.pi**3) * step * np.sum(velocity * response)
# The two polar quadratures treat the logarithmic small-k region differently.
assert abs(conductivity * rho_core - 1) < 2e-3

# Born normalization checked against weak-cylinder phase shifts.
weak = 1e-4
theta = (np.arange(400) + 0.5) * 2 * np.pi / 400
q = 2 * k_f * np.sin(theta / 2)
transform = 2 * np.pi * weak * radius * j1(q * radius) / q
born_tr = np.mean((1 - np.cos(theta)) * transform**2) / k_f
weak_tr = 2 / k_f * difference_sum(both_signs(step_phases(k_f, weak, radius)))
assert abs(born_tr / weak_tr - 1) < 0.01         # second-order scattering

# Strain potential A sin(angle)/r; A uses the neutral free-electron response.
# "Uncut" means that 1/r is kept down to r = 0, inside the core cylinder, where
# elasticity fails. Cut at the core radius, the Born strain/core ratios are only
# about 3% at k_F, 9% at k_F/2 and 4% for the mean rate on the Fermi sphere.
strain_a = (2 / 3 * fermi * burgers / (2 * np.pi)
            * (1 - 2 * poisson) / (1 - poisson))


def strain_cross_section(k):
    return np.pi**2 * strain_a**2 / k**3


# Fourier transform at q = 1, with exponential damping of the long tail.
damping, q_angle = 0.05, 0.7
r = np.arange(0, 300, 0.1)
a = 2 * np.pi * np.arange(800) / 800
integrand = np.exp(-1j * r[:, None] * np.cos(a - q_angle)) * np.sin(a)
fourier = np.sum(np.exp(-damping * r)[:, None] * integrand) * 0.1 * 2 * np.pi / 800
expected = -2j * np.pi * np.sin(q_angle)
assert abs(fourier / expected - 1) < 0.06       # damping removes five percent
incident = 2 * np.pi * np.arange(80) / 80
qx = k_f * (np.cos(incident[:, None] + theta) - np.cos(incident)[:, None])
qy = k_f * (np.sin(incident[:, None] + theta) - np.sin(incident)[:, None])
strain_ft2 = (2 * np.pi * strain_a * qy / (qx**2 + qy**2))**2
strain_quad = np.mean((1 - np.cos(theta)) * strain_ft2) / k_f
assert abs(strain_quad / strain_cross_section(k_f) - 1) < 1e-8
sigma_half = 4 / k_f * core_sum(k_f / 2)
strain_rates = line_density * k_perp * strain_cross_section(k_perp)
strain_share = np.sum(sphere_w * strain_rates) / np.sum(sphere_w * rates)

# Phonons also alter the angular average of the dislocation contribution.
rho_phonon = phonon_uohmcm * 1e-8 / RHO_AU
phonon_rate = electron_density * rho_phonon
combined_life = np.sum(sphere_w / (phonon_rate + rates))
rho_combined = 1 / (electron_density * combined_life)
rho_increment = rho_combined - rho_phonon
free_path_nm = k_f / phonon_rate * BOHR_NM
thermal_ev = const.k * temperature / const.e
s_low = core_sum(np.sqrt(2 * (fermi - 2 * thermal_ev / HARTREE_EV)))
s_high = core_sum(np.sqrt(2 * (fermi + 2 * thermal_ev / HARTREE_EV)))


def displaced_charge(barrier):
    """Change in electron number per bohr of line, including both spins."""
    totals = np.array([np.sum(both_signs(step_phases(k, barrier, radius)))
                       for k in k_perp])
    return 2 / np.pi**2 * k_f * np.sum(polar_w * np.sin(polar) * totals)


linear_charge = -weak * k_f / np.pi**2 * np.pi * radius**2
assert abs(displaced_charge(weak) / linear_charge - 1) < 0.01
charge = displaced_charge(height)

print(f"Test Gaussian: k = {k_test:.2f} 1/bohr, width = {width:.2f} bohr")
print(f"Test Gaussian height = {height_test:.2f} hartree")
print(f"Test sigma_tr, integral equation = {tr_direct:.5f} bohr")
print(f"Test sigma_tr, force on defect = {tr_force:.5f} bohr")
print(f"Test sigma_tr, phase formula = {tr_phases:.5f} bohr")
print(f"Hard cylinder ka = {hard_x:.0f}: sigma_tr/a = {hard_tr:.4f}")
print(f"Hard cylinder ka = {hard_x:.0f}: sigma_tot/a = {hard_tot:.4f}")
print(f"Fermi energy = {fermi_ev:.2f} eV")
print(f"Core height = {height_ev:.2f} eV, radius = {radius_nm:.3f} nm")
print(f"Fermi wave number = {k_f / BOHR_NM:.4f} 1/nm")
print(f"k times core radius = {k_f * radius:.4f}")
for m in range(6):
    term = np.sin(phases[m] - phases[m + 1])**2
    print(f"m={m}: delta={phases[m]:.6f} rad, next-pair sin^2={term:.6f}")
print(f"Sum over all m of sin^2 differences = {s_normal:.6f}")
print(f"Core sigma_tr = {sigma_tr * BOHR_NM:.5f} nm")
print(f"Core sigma_tr = {sigma_tr * BOHR_NM * 10:.4f} angstrom")
print(f"Core sigma_tot = {sigma_tot * BOHR_NM:.5f} nm")
print(f"Dislocation density = {density_cm2:.2e} cm^-2")
print(f"Electron density = {electron_density / BOHR_NM**3:.3f} nm^-3")
specific = rho_core * RHO_AU * 100 / density_cm2
print(f"Specific core resistivity = {specific:.4e} ohm cm^3")
print(f"Core-only resistivity = {rho_core * RHO_AU * 1e8:.6f} uohm cm")
print(f"Burgers length = {burgers_nm:.3f} nm, Poisson ratio = {poisson:.2f}")
print(f"Strain amplitude A = {strain_a * HARTREE_EV * BOHR_NM:.5f} eV nm")
strain_nm = strain_cross_section(k_f) * BOHR_NM
print(f"Uncut strain Born sigma_tr at k_F = {strain_nm:.5f} nm")
print(f"Uncut strain/core sigma_tr at k_F = {strain_cross_section(k_f) / sigma_tr:.4f}")
half_ratio = strain_cross_section(k_f / 2) / sigma_half
print(f"Uncut strain/core sigma_tr at k_F/2 = {half_ratio:.4f}")
print(f"Uncut strain/core mean rate on Fermi sphere = {strain_share:.4f}")
print(f"Temperature = {temperature:.0f} K, kT = {thermal_ev:.5f} eV")
print(f"Rough phonon resistivity = {phonon_uohmcm:.2f} uohm cm")
print(f"Core increment with phonons = {rho_increment * RHO_AU * 1e8:.6f} uohm cm")
print(f"Increment with phonons/core-only = {rho_increment / rho_core:.4f}")
print(f"S change at E_F-2kT = {100 * (s_low / s_normal - 1):.3f} percent")
print(f"S change at E_F+2kT = {100 * (s_high / s_normal - 1):.3f} percent")
print(f"Fermi wavelength = {2 * np.pi / k_f * BOHR_NM:.4f} nm")
print(f"Mean line spacing = {1e7 / np.sqrt(density_cm2):.2f} nm")
print(f"Phonon mean free path = {free_path_nm:.2f} nm")
print(f"Displaced electrons per nm = {charge / BOHR_NM:.4f} 1/nm")
print(f"Displaced electrons per Burgers length = {charge * burgers:.4f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Test Gaussian: k = 0.70 1/bohr, width = 2.50 bohr
Test Gaussian height = 0.40 hartree
Test sigma_tr, integral equation = 4.39222 bohr
Test sigma_tr, force on defect = 4.39222 bohr
Test sigma_tr, phase formula = 4.39238 bohr
Hard cylinder ka = 400: sigma_tr/a = 2.6678
Hard cylinder ka = 400: sigma_tot/a = 4.0367
Fermi energy = 7.00 eV
Core height = 3.00 eV, radius = 0.150 nm
Fermi wave number = 13.5546 1/nm
k times core radius = 2.0332
m=0: delta=-0.639803 rad, next-pair sin^2=0.113966
m=1: delta=-0.295449 rad, next-pair sin^2=0.053264
m=2: delta=-0.062559 rad, next-pair sin^2=0.003142
m=3: delta=-0.006480 rad, next-pair sin^2=0.000037
m=4: delta=-0.000373 rad, next-pair sin^2=0.000000
m=5: delta=-0.000014 rad, next-pair sin^2=0.000000
Sum over all m of sin^2 differences = 0.340819
Core sigma_tr = 0.05029 nm
Core sigma_tr = 0.5029 angstrom
Core sigma_tot = 0.15756 nm
Dislocation density = 1.00e+11 cm^-2
Electron density = 84.109 nm^-3
Specific core resistivity = 4.3035e-20 ohm cm^3
Core-only resistivity = 0.004304 uohm cm
Burgers length = 0.256 nm, Poisson ratio = 0.34
Strain amplitude A = 0.09219 eV nm
Uncut strain Born sigma_tr at k_F = 0.00580 nm
Uncut strain/core sigma_tr at k_F = 0.1153
Uncut strain/core sigma_tr at k_F/2 = 0.2091
Uncut strain/core mean rate on Fermi sphere = 0.1254
Temperature = 300 K, kT = 0.02585 eV
Rough phonon resistivity = 1.70 uohm cm
Core increment with phonons = 0.004594 uohm cm
Increment with phonons/core-only = 1.0676
S change at E_F-2kT = 1.378 percent
S change at E_F+2kT = -1.365 percent
Fermi wavelength = 0.4635 nm
Mean line spacing = 31.62 nm
Phonon mean free path = 38.95 nm
Displaced electrons per nm = -3.3733 1/nm
Displaced electrons per Burgers length = -0.8636
ALL CHECKS PASSED
```
